Kramers doublets: principal g values and the sign of their product, part 1

(Sections cited here and not found follow in the second part.)

Principal g values and the sign of g_X g_Y g_Z for a Kramers doublet

A model low-spin d⁵ ion, defined in section 7, has a ground doublet whose Zeeman splittings along the three principal axes give |g| = 0.661, 2.128 and 2.564. Their product is +3.609. The three 2×2 moment matrices that produce these splittings also give Im Tr(m_x m_y m_z) = −0.90226, and four times this is −3.609. In a field the moment of this doublet precesses in the sense opposite to that of a free electron, which the Zeeman splitting (4) of the isolated doublet does not reveal. The tensor G = g gᵀ therefore carries only part of the information: it fixes the moduli and the axes. The signs of the individual g values depend on the basis and have a meaning only if a further convention fixes it, for example a pseudospin required to turn like a spin under the symmetry rotations of a cubic site. The sign s of their product is basis independent, is the sign of a quantity cubic in the matrices, and is undefined when one g vanishes.

1. Input and conventions

The system has an odd number of electrons and a field-free Hamiltonian H0 that commutes with time reversal Θ. The moment is μ = −μB m with the dimensionless operator m = L + g_e S, so that

H = H0 + μB B·m.

Axes are right-handed. The doublet lies a distance Δ ≫ μB B from all other levels. The input is (m_k)_ij = ⟨i|m_k|j⟩, k = x, y, z, row index on the bra, in any orthonormal basis |1⟩, |2⟩ of the doublet.

Θ is antiunitary, ⟨Θa|Θb⟩ = ⟨b|a⟩, with Θ² = −1 and Θm = −mΘ. For |2⟩ = Θ|1⟩, the rule with a = |1⟩, b = Θ|1⟩ gives ⟨Θ1|Θ²1⟩ = ⟨Θ1|1⟩, while the left side is −⟨Θ1|1⟩; so the two states are orthogonal. Next,

⟨2|m_k|2⟩ = ⟨Θ1|m_kΘ1⟩ = −⟨Θ1|Θm_k1⟩ = −⟨m_k1|1⟩ = −⟨1|m_k|1⟩,

the last step because m_k is Hermitian. The trace vanishes, in this basis and hence in every basis. For a Hermitian A that commutes with Θ the same line gives ⟨2|A|2⟩ = ⟨1|A|1⟩; and ⟨Θ1|ΘAΘ1⟩ equals ⟨AΘ1|1⟩ = ⟨2|A|1⟩ by antiunitarity but −⟨2|A|1⟩ by Θ² = −1, so ⟨2|A|1⟩ = 0. A time-even operator is a multiple of 1 in the doublet.

A traceless Hermitian 2×2 matrix is a real combination of Pauli matrices, which defines g:

m_k = ½ Σ_a g_ka σ_a.  (1)

All algebra below uses σ_aσ_b = δ_ab 1 + i Σ_c ε_abc σ_c; repeated indices are summed from here on. Its trace is Tr σ_aσ_b = 2δ_ab, so g_ka = Tr(m_kσ_a), or in elements

g_kx = 2 Re (m_k)₁₂,  g_ky = −2 Im (m_k)₁₂,  g_kz = 2 (m_k)₁₁.  (2)

The first index of g is a spatial direction, the second a pseudospin direction tied to the basis. The matrix g need not be symmetric.

2. The tensor G and the splitting

From (1), Tr(m_km_l) = ¼ g_ka g_lb · 2δ_ab, so

G_kl = 2 Tr(m_km_l) = (g gᵀ)_kl.  (3)

To first order in B the doublet Hamiltonian is μB B_k m_k = ½ μB v·σ with v = gᵀB. In (v·σ)² the ε term drops because v_av_b is symmetric, leaving |v|² = B·G·B. The eigenvalues are ±½μB|v|, and

ΔE = μB √(B·G·B).  (4)

G is symmetric and non-negative. Its eigenvalues are g_X², g_Y², g_Z², ordered here by increasing size, and its eigenvectors are the principal axes.

The correction to (4) is cubic. Put B = λn with n·G·n > 0. The two eigenvalues are analytic branches E₊(λ), E₋(λ) with opposite slopes at λ = 0. Since ΘH(B)Θ⁻¹ = H(−B), the spectrum at −λ equals that at λ, and the slopes identify E₊(−λ) = E₋(λ). The difference E₊ − E₋ is thus odd in λ and has no λ² term. In perturbative language the second-order operator P(B·m)Q(E0 − H0)⁻¹Q(B·m)P, with P the projector on the doublet and Q = 1 − P, is time-even and moves both levels alike; so does a diamagnetic term at its first order. The third-order term has two energy denominators, so the error of (4) relative to ΔE is of order (μB B/Δ)², with a coefficient that can become large along a direction in which g nearly vanishes, because ΔE itself is then small. The program asserts that the second-order matrix is a multiple of 1, and that the deviation of the exact splitting from (4), collected over 20 random directions, grows eightfold from μB B = 0.002Δ to 0.004Δ. The ratio is 8.000 in all three systems tested.

3. What is invariant, and the sign

A new basis gives m_k′ = U†m_kU. The matrices U†σ_aU are Hermitian and traceless, so U†σ_aU = O_ab σ_b with real O, and g′ = gO. Traces of products are unchanged by U. From 2δ_ab = Tr(U†σ_aσ_bU) = 2(OOᵀ)_ab, O is orthogonal, and G′ = gOOᵀgᵀ = G.

Multiplying σ_aσ_b by σ_c and taking the trace gives Tr σ_aσ_bσ_c = iε_abd · 2δ_dc = 2iε_abc. Applied to U†σ_xσ_yσ_zU this reads 2i = 2i O_xa O_yb O_zc ε_abc = 2i det O, so det O = +1: a change of basis is a proper rotation of the pseudospin. Applied to (1) it reads

Tr(m_xm_ym_z) = ⅛ g_xa g_yb g_zc · 2iε_abc = (i/4) det g,

det g = 4 Im Tr(m_xm_ym_z).  (5)

Hence det g is basis independent. A proper rotation R of the laboratory axes gives m′ = Rm, g′ = Rg, G′ = RGRᵀ and the same determinant. For the mirror image of a molecule, m is axial and transforms with (det R)R, whose determinant is (det R)⁴ = 1, so enantiomers share s. When g is brought to diagonal form by proper rotations on both sides, det g = g_Xg_Yg_Z, and s = sign det g.

Single signs are free. U = σ_z sends σ_x and σ_y to their negatives and leaves σ_z, so it reverses two columns of g; any pair of principal values can be reversed together. G cannot contain s. The transposed matrices have σ_yᵀ = −σ_y and σ_xᵀ, σ_zᵀ unchanged, which reverses one column of g: G stays and det g changes sign.

A canonical basis displays s. Let m_X, m_Y, m_Z be the components along right-handed principal axes. Their rows g_X, g_Y, g_Z are mutually orthogonal because G is diagonal. Take the eigenvectors of m_Z, positive eigenvalue first: then g_Z = (0, 0, |g_Z|), and the other rows lie in the pseudospin xy plane. Fix the phase of |2⟩ so that ⟨1|m_X|2⟩ > 0: by (2), g_X = (|g_X|, 0, 0). Orthogonality leaves g_Y along y, and the determinant fixes its sign:

g = diag(|g_X|, s|g_Y|, |g_Z|).  (6)

4. What s means

Precession. From [σ_a, σ_b] = 2iε_abc σ_c, [m_k, m_l] = (i/2)(g_k × g_l)·σ with g_k the rows of g. Define the cofactor rows by g_k × g_l = ε_kln c_n. The triple product gives c_n·g_p = δ_np det g, so for invertible g the matrix c equals det g (gᵀ)⁻¹ = det g G⁻¹g, since G⁻¹g = (gᵀ)⁻¹g⁻¹g. With (1),

[m_k, m_l] = i det g ε_kln (G⁻¹m)_n.  (7)

This is the commutator of the projected matrices, not the projection of the full commutator. The Heisenberg equation d⟨m_k⟩/dt = (i/ħ) μB B_l ⟨[m_l, m_k]⟩ yields i·i·ε_lkn = +ε_kln, so to first order in B

d⟨m⟩/dt = (μB/ħ) det g  B × G⁻¹⟨m⟩.  (8)

For a free electron g = g_e 1 and (8) becomes (g_e μB/ħ) B × ⟨m⟩, counterclockwise when seen from the tip of B. G⁻¹ is positive, so s alone decides the sense. Explicitly, for B along +Z the canonical |1⟩ is the upper level and |2⟩ the lower. In the state (|2⟩ + e^(−iωt)|1⟩)/√2, with ħω = ΔE, the diagonal terms cancel and ⟨m_k⟩ = Re(⟨2|m_k|1⟩ e^(−iωt)). Equation (6) gives ⟨2|m_X|1⟩ = |g_X|/2 and ⟨2|m_Y|1⟩ = is|g_Y|/2, so

⟨m_X⟩ = ½|g_X| cos ωt,  ⟨m_Y⟩ = ½ s|g_Y| sin ωt,

an ellipse of signed area sπ|g_Xg_Y|/4. The moment μ = −μB m turns in the same sense.

Circular polarization. A field b(cos ωt, sin ωt, 0), turning counterclockwise about Z, couples through ½μB b(m₊e^(−iωt) + m₋e^(iωt)) with m± = m_X ± im_Y, and its resonant term for absorption is ⟨1|m₊|2⟩. With ⟨1|m_Y|2⟩ = −is|g_Y|/2 one finds ⟨1|m±|2⟩ = (|g_X| ± s|g_Y|)/2, and the intensities I± = |⟨1|m±|2⟩|² obey

I₊ − I₋ = s|g_Xg_Y|.  (9)

Chern number. For field direction n the lower state is the pseudospin state antiparallel to u = gᵀn/|gᵀn|. With polar angles θ, φ of u it is ψ = (e^(−iφ) sin(θ/2), −cos(θ/2)), and i⟨ψ|dψ⟩ = sin²(θ/2) dφ = ½(1 − cos θ)dφ. The Berry phase of a loop is therefore half the signed solid angle enclosed by u. A thin cone of unit length around n has volume dΩ_n/3; the linear map gᵀ multiplies signed volumes by det g and produces a cone of length |gᵀn|, so

dΩ_u = det g dΩ_n / |gᵀn|³.  (10)

The map n → u is one-to-one, so the sphere is covered once with orientation s. The total phase is s·4π/2, and C = total/2π = s. Being an integer, C keeps this value at finite weak field as long as the level stays non-degenerate for every direction, which makes it a check that needs only the eigenvectors of the full H. On a grid, ⟨ψ|ψ + dψ⟩ = exp(−i · i⟨ψ|dψ⟩), so the phase of a plaquette is −arg of the product of its four overlaps, in which the arbitrary phases of the eigenvectors cancel.

5. The scheme

    input: H0 (N×N), m_x, m_y, m_z (N×N), doublet index n, uncertainty η of g
    V ← the two eigenvectors of doublet n, orthonormal
    stop unless the two energies agree and Δ ≫ μB B
    M_k ← V† m_k V
    stop unless M_k is Hermitian and Tr M_k = 0 within rounding
    g_ka ← Re Tr(M_k σ_a);  G_kl ← 2 Re Tr(M_k M_l)
    (w, A) ← eigenvalues (ascending) and eigenvectors of G
    if det A < 0: reverse the first column of A
    |g_i| ← √w_i; if |g_X| ≪ |g_Z| take the singular values of g instead
    D ← 4 Im Tr(M_x M_y M_z)
    stop unless |D| = |g_X||g_Y||g_Z|
    if |g_X| > η: s ← sign D, else report s as undetermined
    optional: M_I ← Σ_k A_kI M_k; build the basis of (6); read s from g_Y

The singular values serve because g = AΣWᵀ implies G = AΣ²Aᵀ.

Cost. Full diagonalization of H0 scales as N³. The projection takes three matrix products with two vectors, about 6N² complex multiply-adds. Everything after that acts on 2×2 and 3×3 matrices and is independent of N. The Chern check costs one diagonalization per grid point and is a validation, not a production step.

6. Stability and failure modes

Perturbed matrices. |g_X| is the minimum of |gᵀn| over unit vectors n, and the triangle inequality shows that a perturbation δg moves it by at most ‖δg‖₂. Along g + tδg, 0 ≤ t ≤ 1, the determinant cannot pass zero if ‖δg‖₂ < |g_X|, so s is safe under that condition. Equation (3) applied to δm bounds the norm: ‖δg‖₂² ≤ Σ_ka δg_ka² = 2Σ_k Tr δm_k². The η of the scheme should reflect the error of the electronic-structure method, not only rounding.

Small g from G. An error δw in an eigenvalue gives δ|g_X| ≈ δw/(2|g_X|) while δw ≪ g_X², and an error of order √δw beyond. Rounding makes δw about 10⁻¹⁶ g_Z² in double precision, so moduli below about 10⁻⁸|g_Z| are lost. For a rotated g with values 3, 2 and 10⁻⁹ the singular value comes out as 1.00000×10⁻⁹, while the route through G, with negative eigenvalues clipped to zero, returns 0 for this rotation; for other rotations it returns either 0 or a spurious value of a few 10⁻⁸.

Equal moduli. If two |g| coincide, the axes in their plane are arbitrary, and near coincidence first-order perturbation theory turns them by δG divided by the difference of the eigenvalues. The moduli and s are unaffected. If g_X = 0 the phase choice leading to (6) is undefined, as is s.

Errors that reverse s and leave G intact. Three of them are: matrices read with bra and ket exchanged (transposed, equivalently conjugated); matrices of μ/μB taken for m, a factor (−1)³; and components formed with an eigenvector matrix of determinant −1. The program asserts the first and the third; the second follows from (5). None shows in the moduli. A free spin, for which (5) must give +g_e³, exposes the first two only if it passes through the same input path, and a wrong sign of L relative to S needs its own check of the orbital integrals.

Holes. For states a_j|0⟩ made from a closed shell and O = o_pq a_p†a_q, the element ⟨0|a_i†a_p†a_qa_j|0⟩ is non-zero only if {i, p} = {q, j}. For i = j, p = q ≠ i it is 1; for p = j, q = i ≠ j one anticommutation gives −1; for four equal indices it is 0. All cases are δ_ijδ_pq − δ_iqδ_pj, so

O_ij = δ_ij Tr o − o_ji.  (11)

Tr o = 0 for o = m. The minus sign and the transposition each reverse det g, so the hole doublet has the G and det g of the spin-orbital pair it vacates. Applying only one of the two reverses s.

Outside the assumptions. When μB B approaches Δ, a two-level description fails and a larger pseudospin is needed. For an even electron number Θ² = +1, and a Θ-invariant pair has a basis with Θ|i⟩ = |i⟩ (from v + Θv or i(v − Θv)); then ⟨i|m|j⟩ = −⟨Θi|Θmj⟩ = −⟨i|m|j⟩*, only σ_y survives, g has rank one at most and det g = 0. A shift d of the origin changes L by −d × p. Within a degenerate level the elements of the velocity (i/ħ)[H0, r] vanish, but with spin–orbit coupling the velocity contains a term besides p, so p need not vanish in the doublet even in a complete basis. Truncation and approximation add their own contributions; section 8 gives a size for one case.

The tensor G gives the moduli of the principal g values and their axes, while det g from (5) gives the sign s of their product, which fixes the sense of precession, the preferred circular polarization and the Chern number. What remains is to apply the scheme to a t2g⁵ model with a closed form and to ab initio matrices for bent CaF2⁺.

Numerical values quoted here were computed with a short program.
